# Screening a Ferroelectric Film: Carriers per Surface Cell and First Correction: a numerical check

```python
"""
Result under test: a film with normal spontaneous polarization P and nonpolar
terminations needs n = P/e singly charged carriers per area at each face to
remove its mean internal field. On a surface cell of area A this is P*A/e.
Shorted electrodes with screening length lam and permittivity eps_m hold only
    s/P = (d/eps_r) / (d/eps_r + 2*lam/eps_m),
where s is the free charge per area, d the film thickness and eps_r its
relative permittivity. P is held fixed whatever the field. In a real film the
field left by incomplete screening weakens P and can destroy the polar state,
so the voltages and held charges below are those of the fixed-P model.
Independent roads: explicit sums over charged planes, and a finite-volume
solution of Poisson's equation through electrode, film and electrode.
"""
import numpy as np
from scipy.constants import e, epsilon_0
from scipy.linalg import solve_banded
from scipy.optimize import brentq

NM = 1e-9

# Model parameters
P = 20e-6 / 1e-4            # C/m^2, from 20 microcoulomb per cm^2
side = 0.5                  # nm, side of square surface cell
period = 0.5                # nm, repeat length normal to the surface
ion_charge = 2.0            # elementary charges per plane and cell
d = 10 * NM                 # m
eps_r = 30.0
lam = 0.05 * NM             # m
eps_m = 1.0

area = side**2              # nm^2
n_full = P / e * NM**2      # nm^-2
per_cell = n_full * area


def compensating_density(shift, cells=12, moved=0.0):
    """Carrier density (nm^-2) that flattens the mean potential in a slab.

    Positive planes are displaced by shift (nm). 'moved' electrons per cell
    are taken from the right outer plane and put on the left outer plane.
    """
    z_neg = period * np.arange(cells + 1)
    q_neg = -ion_charge * np.ones(cells + 1)
    q_neg[0] = -ion_charge / 2 - moved
    q_neg[-1] = -ion_charge / 2 + moved
    z_pos = period * (np.arange(cells) + 0.5) + shift
    q_pos = ion_charge * np.ones(cells)
    z_ions = np.concatenate([z_neg, z_pos])
    sheet_ions = np.concatenate([q_neg, q_pos]) / area
    z_all = np.concatenate([z_ions, [-0.2, cells * period + 0.2]])

    def change_over_period(density):
        sheets = np.concatenate([sheet_ions, [density, -density]])
        start = period * (cells // 2) + 0.03

        def potential(z):   # unit: e / (eps0 * nm)
            return -0.5 * np.sum(sheets * np.abs(z - z_all))

        return potential(start + period) - potential(start)

    return brentq(change_over_period, -50.0, 50.0, xtol=1e-13)


def shorted_film(pol, thick, eps_film, length, eps_metal):
    """Free charge per area on the left electrode and film voltage."""
    n_el = 1000
    left = np.linspace(-20 * length, 0.0, n_el + 1)
    film = np.linspace(0.0, thick, 51)[1:]
    right = np.linspace(thick, thick + 20 * length, n_el + 1)[1:]
    z = np.concatenate([left, film, right])
    h = np.diff(z)
    in_film = np.zeros(h.size, dtype=bool)
    in_film[n_el:n_el + 50] = True
    link = np.where(in_film, eps_film, eps_metal) / h
    half = np.where(in_film, 0.0, eps_metal / length**2) * h / 2
    response = np.zeros(z.size)
    response[:-1] += half
    response[1:] += half
    bound = np.zeros(z.size)
    bound[n_el] = -pol
    bound[n_el + 50] = pol
    bands = np.zeros((3, z.size - 2))
    bands[0, 1:] = -link[1:-1]
    bands[1] = link[:-1] + link[1:] + response[1:-1]
    bands[2, :-1] = -link[1:-1]
    phi = np.zeros(z.size)
    phi[1:-1] = solve_banded((1, 1), bands, bound[1:-1] / epsilon_0)
    free_left = -epsilon_0 * np.sum(response[:n_el + 1] * phi[:n_el + 1])
    return free_left, phi[n_el + 50] - phi[n_el]


def screened_fraction(thick, eps_film, length, eps_metal):
    film_part = thick / eps_film
    return film_part / (film_part + 2 * length / eps_metal)


# Discrete slab: required density against dipole moment per volume
shift = n_full * area * period / ion_charge      # nm
n_slab = compensating_density(shift)
assert abs(n_slab - n_full) < 1e-8
for trial_shift in (0.02, 0.05, 0.11):
    for cells in (6, 15):
        dipole_density = ion_charge * trial_shift / (area * period)
        found = compensating_density(trial_shift, cells)
        assert abs(found - dipole_density) < 1e-8

# Reversal and change of termination
n_reversed = compensating_density(-shift)
assert abs((n_slab - n_reversed) - 2 * n_full) < 1e-8
n_polar = compensating_density(shift, moved=1.0)
assert abs(n_polar - (n_full + 1 / area)) < 1e-8

# Electrodes of finite screening length; error of the grid is below 1e-3
for case in ((d, eps_r, lam, eps_m), (4 * NM, 20.0, 0.1 * NM, 2.0)):
    s_num, v_num = shorted_film(P, *case)
    s_formula = P * screened_fraction(*case)
    v_formula = (P - s_formula) * case[0] / (epsilon_0 * case[1])
    assert abs(s_num / s_formula - 1) < 1e-3
    assert abs(v_num / v_formula - 1) < 1e-3

# Limits: very poor electrodes leave the bare voltage, very good ones give s = P
v_bare = P * d / (epsilon_0 * eps_r)
s_poor, v_poor = shorted_film(P, d, eps_r, 1000 * NM, eps_m)
assert s_poor / P < 1e-3 and abs(v_poor / v_bare - 1) < 1e-3
s_good, v_good = shorted_film(P, d, eps_r, 1e-5 * NM, eps_m)
assert abs(s_good / P - 1) < 1e-3 and v_good / v_bare < 1e-3

s_held, v_left = shorted_film(P, d, eps_r, lam, eps_m)
n_held = s_held / e * NM**2
fraction = screened_fraction(d, eps_r, lam, eps_m)

print("INPUTS")
print(f"polarization P                      {P * 100:.1f} microC/cm^2")
print(f"polarization P                      {P:.3f} C/m^2")
print(f"elementary charge                   {e:.6e} C")
print(f"surface cell side                   {side:.2f} nm")
print(f"surface cell area                   {area:.3f} nm^2")
print(f"film thickness                      {d / NM:.1f} nm")
print(f"film relative permittivity          {eps_r:.1f}")
print(f"electrode screening length          {lam / NM:.3f} nm")
print(f"electrode relative permittivity     {eps_m:.1f}")
print("FULL SCREENING")
print(f"required density P/e                {n_full:.4f} nm^-2")
print(f"required density P/e                {n_full * 1e14:.3e} cm^-2")
print(f"one carrier per cell                {1 / area:.3f} nm^-2")
print(f"one carrier per cell                {1e14 / area:.3e} cm^-2")
print(f"carriers per cell                   {per_cell:.4f}")
print(f"cells per carrier                   {1 / per_cell:.3f}")
P_one = e / (area * NM**2)
print(f"P equal to one carrier per cell     {P_one * 100:.2f} microC/cm^2")
for other in (0.4, 0.5, 0.6):
    print(f"carriers per cell, side {other:.1f} nm      "
          f"{n_full * other**2:.4f}")
print("DISCRETE SLAB")
print(f"plane charge per cell               {ion_charge:.1f} e")
print(f"slab period                         {period:.2f} nm")
print(f"ion displacement giving P           {shift:.4f} nm")
print(f"density found by root search        {n_slab:.4f} nm^-2")
print(f"density after reversal              {n_reversed:.4f} nm^-2")
print(f"change on reversal                  {n_slab - n_reversed:.4f} nm^-2")
print(f"density, one electron/cell moved    {n_polar:.4f} nm^-2")
print("FILM BETWEEN ELECTRODES")
print(f"voltage, no screening, P held fixed {v_bare:.3f} V")
print(f"screened fraction, formula          {fraction:.4f}")
print(f"screened fraction, Poisson solution {s_held / P:.4f}")
print(f"density held by shorted electrodes  {n_held:.4f} nm^-2")
print(f"carriers per cell held              {n_held * area:.4f}")
print(f"voltage left across film            {v_left:.3f} V")
print(f"residual field magnitude            {v_left / (d / NM):.4f} V/nm")
print(f"voltage drop in each electrode      {v_left / 2:.3f} V")
print("no test failed")
```

Output:

```
INPUTS
polarization P                      20.0 microC/cm^2
polarization P                      0.200 C/m^2
elementary charge                   1.602177e-19 C
surface cell side                   0.50 nm
surface cell area                   0.250 nm^2
film thickness                      10.0 nm
film relative permittivity          30.0
electrode screening length          0.050 nm
electrode relative permittivity     1.0
FULL SCREENING
required density P/e                1.2483 nm^-2
required density P/e                1.248e+14 cm^-2
one carrier per cell                4.000 nm^-2
one carrier per cell                4.000e+14 cm^-2
carriers per cell                   0.3121
cells per carrier                   3.204
P equal to one carrier per cell     64.09 microC/cm^2
carriers per cell, side 0.4 nm      0.1997
carriers per cell, side 0.5 nm      0.3121
carriers per cell, side 0.6 nm      0.4494
DISCRETE SLAB
plane charge per cell               2.0 e
slab period                         0.50 nm
ion displacement giving P           0.0780 nm
density found by root search        1.2483 nm^-2
density after reversal              -1.2483 nm^-2
change on reversal                  2.4966 nm^-2
density, one electron/cell moved    5.2483 nm^-2
FILM BETWEEN ELECTRODES
voltage, no screening, P held fixed 7.529 V
screened fraction, formula          0.7692
screened fraction, Poisson solution 0.7692
density held by shorted electrodes  0.9602 nm^-2
carriers per cell held              0.2401
voltage left across film            1.737 V
residual field magnitude            0.1737 V/nm
voltage drop in each electrode      0.869 V
no test failed
```
